**Compressed exponentials against nonnegative mixtures of decays**

The program tests that $\varphi(t)=\exp[-(t/\tau)^\beta]$ with $\beta>1$ is not a mixture of terms $e^{-kt}$ with weights $w\ge0$ that sum to 1 and rates $k\ge0$; here $t$ is time and $\tau$ the time constant. It asserts that a gamma mixture's initial slope equals its mean rate, that the early average rate of $\varphi$ falls as $t^{\beta-1}$, and that the curvature of a mixture's logarithm is the variance of the surviving rates. It also asserts $m(nt)\ge m(t)^n$ on random mixtures $m$ and the violation of this inequality by $\varphi$ on a grid of times. For $\beta=2$, linear programming gives a best nonnegative fit, its weights constrained to sum to 1, with a largest error of 0.158 of the initial value, above the derived lower bound of 0.11. Further assertions cover the positive density for $\beta=1/2$, a two-step process with a negative weight, and the growth of $\varphi$ at complex times. Simulated domain growth from random nuclei agrees with the $\beta=2$ law within five standard errors, as asserted. The last part sizes neglected effects in a ferroelectric film and shows that a lognormal spread of switching times with $\sigma\approx1.01$ hides the violation at the pair $\tau/2$, $\tau$, but not at $\tau/100$, $\tau/50$.

## Program and output

```python
# RESULT UNDER TEST
# The compressed exponential phi(t) = exp(-(t/tau)**beta), beta > 1, is not a
# mixture m(t) = sum or integral of w(k) exp(-k t) with w >= 0 of total one
# and k >= 0.
# Its initial slope is zero, so the mean rate would vanish, which leaves only
# k = 0 and no decay at all.  At finite times a mixture obeys
# m(n t) >= m(t)**n, which the compressed exponential breaks.
# Symbols: t time, tau time constant, beta exponent, k rate, w weight,
# u = t/tau.  Example: unswitched fraction of a ferroelectric film in which
# circular domains grow at speed v from nuclei of areal density N (beta = 2).
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import linprog, brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12)


def phi(u, beta):
    return np.exp(-np.asarray(u, dtype=float) ** beta)


# ---------- film parameters (rough typical values) ----------
nuclei_density = 10.0      # 1/um^2
wall_speed = 0.2           # um/us, equal to m/s
side = 10.0                # um
thickness_nm = 10.0
voltage = 2.0              # V
switched_charge = 40.0     # uC/cm^2
permittivity = 30.0        # relative, linear part
resistance = 50.0          # ohm
leakage = 1e-3             # A/cm^2
breakdown = 4.0            # MV/cm
kappa_film, kappa_base = 1.0, 100.0   # W/(m K)
tau = 1 / (wall_speed * np.sqrt(np.pi * nuclei_density))   # us
print("INPUTS (rough typical film)")
print(f"nucleus density {nuclei_density:.0f} per um^2")
print(f"wall speed {wall_speed:.1f} m/s; side {side:.0f} um")
print(f"thickness {thickness_nm:.0f} nm; voltage {voltage:.1f} V")
print(f"switched charge {switched_charge:.0f} uC/cm^2")
print(f"relative permittivity {permittivity:.0f}; series {resistance:.0f} ohm")
print(f"leakage {leakage:.0e} A/cm^2; breakdown {breakdown:.0f} MV/cm")
print(f"heat conductivity film {kappa_film:.0f}, base {kappa_base:.0f} W/(m K)")
print(f"time constant tau = {tau:.4f} us")

# ---------- slope of a mixture equals its mean rate ----------
def gamma_density(k):      # shape 2, scale 0.5 per us
    return 4 * k * np.exp(-2 * k)


def gamma_mixture(t):
    return (1 + 0.5 * t) ** -2


mixed = quad(lambda k: gamma_density(k) * np.exp(-k), 0, np.inf)[0]
assert abs(mixed - gamma_mixture(1.0)) < 1e-8
mean_rate = quad(lambda k: k * gamma_density(k), 0, np.inf)[0]
slope = (1 - gamma_mixture(1e-6)) / 1e-6
assert abs(slope - mean_rate) < 1e-5
print("SLOPE AND MEAN RATE")
print(f"gamma mixture: slope {slope:.5f}, mean rate {mean_rate:.5f} per us")

# ---------- the compressed exponential has zero initial slope ----------
for beta in (1.05, 1.5, 2.0):
    u = np.array([1e-1, 1e-2, 1e-3])
    apparent = (1 - phi(u, beta)) / (u * tau)
    assert np.all(np.diff(apparent) < 0)
    power = np.log(apparent[1] / apparent[2]) / np.log(10)
    assert abs(power - (beta - 1)) < 5e-3
    print(f"beta {beta:.2f}: (1-phi)/t at tau/10, /100, /1000 = "
          + ", ".join(f"{a:.5f}" for a in apparent) + " per us")

# ---------- contrast: beta = 1/2 is a mixture with infinite mean ----------
def half_density(k):
    return k ** -1.5 * np.exp(-0.25 / k) / (2 * np.sqrt(np.pi))


for t in (0.5, 1.0, 2.0):
    value = quad(lambda k: half_density(k) * np.exp(-k * t), 0, np.inf,
                 limit=300)[0]
    assert abs(value - phi(t, 0.5)) < 1e-6
partial = {}
for cutoff in (1.0, 100.0, 10000.0):
    # k = s**2 makes the integrand level off at large s
    partial[cutoff] = quad(lambda s: 2 * s ** 3 * half_density(s * s),
                           0, np.sqrt(cutoff), limit=300)[0]
    for t in (1e-4, 1e-3, 1e-2, 1e-1, 1.0):
        assert (1 - phi(t, 0.5)) / t >= np.exp(-cutoff * t) * partial[cutoff]
assert partial[10000.0] > 9 * partial[100.0]
print("beta 0.50: mean rate up to cutoff 100/tau and 10000/tau = "
      f"{partial[100.0]:.2f}, {partial[10000.0]:.2f} per tau")

# ---------- curvature of the logarithm is the survivors' variance ----------
rates3, weights3 = np.array([0.5, 1.0, 3.0]), np.array([0.3, 0.5, 0.2])


def log_curvature(func, t, h=1e-3):
    return (np.log(func(t + h)) - 2 * np.log(func(t))
            + np.log(func(t - h))) / h ** 2


left = weights3 * np.exp(-0.7 * rates3)
left /= left.sum()
variance = left @ rates3 ** 2 - (left @ rates3) ** 2
curved = log_curvature(lambda t: weights3 @ np.exp(-rates3 * t), 0.7)
assert abs(curved - variance) < 1e-5
for beta in (1.5, 2.0):
    got = log_curvature(lambda u: phi(u, beta), 0.7)
    assert abs(got + beta * (beta - 1) * 0.7 ** (beta - 2)) < 1e-5
print("CURVATURE OF THE LOGARITHM")
print(f"three-rate mixture at 0.7 us: {curved:.4f} per us^2")
print(f"its survivors' rate variance: {variance:.4f} per us^2")
print(f"compressed, beta 2: {got / tau**2:.4f} per us^2")

# ---------- finite-time inequality on random mixtures ----------
for trial in range(300):
    w = rng.dirichlet(np.ones(6))
    k = 10 ** rng.uniform(-2, 2, 6)
    t = 10 ** rng.uniform(-2, 1)
    for n in (2, 5, 100):
        assert w @ np.exp(-k * n * t) >= (w @ np.exp(-k * t)) ** n - 1e-13
for beta in (1.05, 1.5, 2.0):
    grid = np.linspace(0.05, 2, 40)
    assert np.all(phi(2 * grid, beta) < phi(grid, beta) ** 2)

# ---------- least fraction a mixture can leave at tau ----------
fine = np.concatenate([[0.0], np.logspace(-3, 4, 281)])
coarse = np.concatenate([[0.0], np.logspace(-3, 4, 141)])
early = float(phi(0.01, 2))
floor = early ** 100
lp = linprog(np.exp(-fine), A_eq=np.vstack([np.ones(fine.size),
             np.exp(-fine / 100)]), b_eq=[1.0, early], method="highs")
# solver feasibility 1e-7 is amplified about 100 times here
assert lp.status == 0 and abs(lp.fun - floor) < 1e-4
print("FINITE-TIME TEST, beta 2")
print(f"tau/100 = {10 * tau:.3f} ns; fraction left then {early:.6f}")
print(f"least fraction a mixture leaves at tau: {floor:.4f}")
print(f"same by linear programming: {lp.fun:.4f}")
print(f"compressed exponential at tau: {phi(1, 2):.4f}")
print(f"phi(tau/2)^2 = {phi(0.5, 2)**2:.4f}, to be compared with phi(tau)")

# ---------- best nonnegative fit and its lower bound ----------
times = np.linspace(0, 4, 161)


def best_misfit(beta, rates):
    basis = np.exp(-np.outer(times, rates))
    target = phi(times, beta)
    ones = np.ones((times.size, 1))
    res = linprog(np.r_[np.zeros(rates.size), 1.0],
                  A_ub=np.block([[basis, -ones], [-basis, -ones]]),
                  b_ub=np.r_[target, -target],
                  A_eq=[np.r_[np.ones(rates.size), 0.0]], b_eq=[1.0],
                  method="highs")
    assert res.status == 0
    return res.fun


p, q = phi(times[1:81], 2), phi(2 * times[1:81], 2)
bound = np.max(((2 * p + 1) - np.sqrt((2 * p + 1) ** 2
                                      - 4 * (p * p - q))) / 2)
misfit = best_misfit(2.0, fine)
shift = best_misfit(2.0, coarse) - misfit
control = best_misfit(0.5, fine)
assert misfit >= bound - 1e-6 and bound > 0.05
assert abs(shift) < 2e-3 and control < 1e-3
print("BEST NONNEGATIVE FIT OF UNIT TOTAL WEIGHT, times 0 to 4 tau")
print(f"lower bound on largest error, beta 2: {bound:.4f}")
print(f"largest error of best fit, beta 2: {misfit:.4f}")
print(f"shift with half as many rates: {shift:.1e}")
print(f"largest error of best fit, beta 0.5: {control:.1e}")

# ---------- signed weights: two successive steps ----------
chain = np.array([[-1.0, 0.0], [1.0, -2.0]])   # rates 1 and 2 per us


def waiting(t):
    return expm(chain * t)[:, 0].sum()


for t in (0.3, 1.0, 2.5):
    assert abs(waiting(t) - (2 * np.exp(-t) - np.exp(-2 * t))) < 1e-12
chain_slope = (1 - waiting(1e-4)) / 1e-4
assert abs(chain_slope) < 2e-4 and waiting(2.0) < waiting(1.0) ** 2
print("SIGNED WEIGHTS")
print(f"two steps, 1 and 2 per us: (1-S)/t at 0.1 ns = {chain_slope:.1e} per us")
print(f"S(2 us) = {waiting(2.0):.4f}, S(1 us)^2 = {waiting(1.0)**2:.4f}")

# continuation of exp(-u^2) off the real axis from its real Taylor series
centre, angle = 2.0, np.deg2rad(55)
coef = [np.exp(-centre ** 2), -2 * centre * np.exp(-centre ** 2)]
for n in range(1, 120):
    coef.append(-2 * (centre * coef[n] + coef[n - 1]) / (n + 1))
point = 2 * np.exp(1j * angle)
series = sum(c * (point - centre) ** n for n, c in enumerate(coef))
assert abs(series - np.exp(-point ** 2)) < 1e-8
assert point.real > 0 and abs(series) > 1
far = abs(np.exp(-(2 * point) ** 2))
print(f"|phi| at 55 deg, |z| = 2 tau and 4 tau: {abs(series):.2f}, {far:.1f}")

# ---------- simulated domain growth ----------
runs, probes = 200, 2000
periodic, open_edge = np.zeros((runs, 2)), np.zeros((runs, 2))
radii = wall_speed * tau * np.array([0.5, 1.0])
for r in range(runs):
    nuclei = rng.random((rng.poisson(nuclei_density * side ** 2), 2)) * side
    points = rng.random((probes, 2)) * side
    d_per = cKDTree(nuclei, boxsize=side).query(points)[0]
    d_open = cKDTree(nuclei).query(points)[0]
    periodic[r] = [(d_per > a).mean() for a in radii]
    open_edge[r] = [(d_open > a).mean() for a in radii]
sim = periodic.mean(axis=0)
error = periodic.std(axis=0, ddof=1) / np.sqrt(runs)
assert np.all(np.abs(sim - phi([0.5, 1.0], 2)) < 5 * error)
first, second = -np.log(sim[0]), np.log(sim[0] / sim[1])
assert second > 2 * first
edge = open_edge[:, 1].mean() - sim[1]
assert 0 < edge < 0.05
print("SIMULATED GROWTH")
print(f"left at tau/2: {sim[0]:.4f} +- {error[0]:.4f}; law {phi(0.5, 2):.4f}")
print(f"left at tau: {sim[1]:.4f} +- {error[1]:.4f}; law {phi(1, 2):.4f}")
print(f"log loss, first and second half of tau: {first:.3f}, {second:.3f}")

# ---------- size of neglected effects ----------
area = (side * 1e-6) ** 2                          # m^2
thick = thickness_nm * 1e-9                        # m
field = voltage / thick                            # V/m
capacitance = epsilon_0 * permittivity * area / thick
rc_us = resistance * capacitance * 1e6
linear = epsilon_0 * permittivity * field * 100    # uC/cm^2
share = linear / (linear + switched_charge)
fine_u = np.linspace(0, 3, 30001)
peak = np.max(-np.gradient(phi(fine_u, 2), fine_u))
current = switched_charge * 0.01 * area * peak / (tau * 1e-6)
drop = current * resistance / voltage
leaked = leakage * 2 * tau / switched_charge       # A us/cm^2 = uC/cm^2
flux = current * voltage / area
heating = flux * (thick / kappa_film + np.sqrt(area / np.pi) / kappa_base)


def raw(u):                # linear charge not subtracted
    return (1 - share) * phi(u, 2) + share * np.exp(-u * tau / rc_us)


assert raw(1.0) < raw(0.5) ** 2        # pair test still shows the violation
assert raw(0.01) ** 100 < raw(1.0)     # early test no longer does
z = np.linspace(-8, 8, 4001)
normal = np.exp(-z * z / 2)
normal /= normal.sum()


def spread(u, sigma):      # lognormal local time constants, median tau
    return normal @ np.exp(-(u * np.exp(-sigma * z)) ** 2)


early_coefficient = (1 - spread(1e-3, 0.3)) / 1e-6
assert abs(early_coefficient - np.exp(2 * 0.3 ** 2)) < 1e-3
hidden = brentq(lambda s: spread(1.0, s) - spread(0.5, s) ** 2, 0.1, 3.0)
assert spread(0.02, hidden) < spread(0.01, hidden) ** 2
print("NEGLECTED EFFECTS")
print(f"open edges: shift of fraction left at tau {edge:+.4f}")
print(f"run-to-run scatter at tau, probe sampling included: {periodic[:, 1].std(ddof=1):.4f}")
print(f"circuit time RC = {1000 * rc_us:.3f} ns")
print(f"series voltage drop at peak: {100 * drop:.3f} % of the voltage")
print(f"linear charge {linear:.2f} uC/cm^2, share of total {share:.3f}")
print(f"unsubtracted: left at tau/100 {raw(0.01):.4f}, "
      f"floor at tau {raw(0.01)**100:.1e}")
print(f"unsubtracted: left at tau {raw(1.0):.4f}, "
      f"(left at tau/2)^2 {raw(0.5)**2:.4f}")
print(f"leaked charge over 2 tau / switched charge: {leaked:.1e}")
print(f"heating at peak power, steady estimate: {heating:.3f} K")
print(f"field {field * 1e-8:.1f} MV/cm, "
      f"{field * 1e-8 / breakdown:.2f} of breakdown")
print(f"log-spread of tau hiding the tau/2, tau violation: {hidden:.3f}")
print(f"same spread, pair tau/100, tau/50: left {spread(0.02, hidden):.6f}, "
      f"square {spread(0.01, hidden)**2:.6f}")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical film)
nucleus density 10 per um^2
wall speed 0.2 m/s; side 10 um
thickness 10 nm; voltage 2.0 V
switched charge 40 uC/cm^2
relative permittivity 30; series 50 ohm
leakage 1e-03 A/cm^2; breakdown 4 MV/cm
heat conductivity film 1, base 100 W/(m K)
time constant tau = 0.8921 us
SLOPE AND MEAN RATE
gamma mixture: slope 1.00000, mean rate 1.00000 per us
beta 1.05: (1-phi)/t at tau/10, /100, /1000 = 0.95586, 0.88691, 0.79333 per us
beta 1.50: (1-phi)/t at tau/10, /100, /1000 = 0.34894, 0.11204, 0.03545 per us
beta 2.00: (1-phi)/t at tau/10, /100, /1000 = 0.11154, 0.01121, 0.00112 per us
beta 0.50: mean rate up to cutoff 100/tau and 10000/tau = 5.16, 55.92 per tau
CURVATURE OF THE LOGARITHM
three-rate mixture at 0.7 us: 0.2978 per us^2
its survivors' rate variance: 0.2978 per us^2
compressed, beta 2: -2.5133 per us^2
FINITE-TIME TEST, beta 2
tau/100 = 8.921 ns; fraction left then 0.999900
least fraction a mixture leaves at tau: 0.9900
same by linear programming: 0.9900
compressed exponential at tau: 0.3679
phi(tau/2)^2 = 0.6065, to be compared with phi(tau)
BEST NONNEGATIVE FIT OF UNIT TOTAL WEIGHT, times 0 to 4 tau
lower bound on largest error, beta 2: 0.1115
largest error of best fit, beta 2: 0.1577
shift with half as many rates: 9.8e-05
largest error of best fit, beta 0.5: 5.6e-13
SIGNED WEIGHTS
two steps, 1 and 2 per us: (1-S)/t at 0.1 ns = 1.0e-04 per us
S(2 us) = 0.2524, S(1 us)^2 = 0.3605
|phi| at 55 deg, |z| = 2 tau and 4 tau: 3.93, 238.0
SIMULATED GROWTH
left at tau/2: 0.7775 +- 0.0008; law 0.7788
left at tau: 0.3671 +- 0.0012; law 0.3679
log loss, first and second half of tau: 0.252, 0.750
NEGLECTED EFFECTS
open edges: shift of fraction left at tau +0.0066
run-to-run scatter at tau, probe sampling included: 0.0174
circuit time RC = 0.133 ns
series voltage drop at peak: 0.096 % of the voltage
linear charge 5.31 uC/cm^2, share of total 0.117
unsubtracted: left at tau/100 0.8827, floor at tau 3.8e-06
unsubtracted: left at tau 0.3247, (left at tau/2)^2 0.4726
leaked charge over 2 tau / switched charge: 4.5e-05
heating at peak power, steady estimate: 0.051 K
field 2.0 MV/cm, 0.50 of breakdown
log-spread of tau hiding the tau/2, tau violation: 1.013
same spread, pair tau/100, tau/50: left 0.997062, square 0.998474
finished without a failed check
```
